# Why Ferroelectric Equilibrium Is a Saddle Point of the Electric Enthalpy: verification in Python

```python
"""Result under test: the electric enthalpy of a ferroelectric,
    H[P, phi] = W[P] + int( P dphi/dz - (1/2) grad(phi).eps.grad(phi) ),
is concave in the potential phi. Equilibrium is therefore a saddle of H:
a maximum over phi, followed by a minimum over the polarization P.
W = int( alpha P^2/2 + beta P^4/4 + g |grad P|^2/2 ).
The film has a grounded ideal electrode at z=0 and a grounded electrode
behind an interface capacitance at z=d. P points along z.
Internal units: nm, V, C/m^2. Then field is V/nm and energy/area is J/m^2.
Matrices: A = P block, B = coupling, C = minus the phi block of the Hessian,
S = A + B C^-1 B^T = Hessian after elimination of phi.
"""
import numpy as np
from scipy import constants as const
from scipy.interpolate import CubicSpline
from scipy.linalg import eigh
from scipy.optimize import minimize, minimize_scalar

# Illustrative parameters; only the bulk polarization matches lead titanate
eps0 = const.epsilon_0 * 1e9            # C/m^2 per V/nm
eps_z, eps_x = 10 * eps0, 100 * eps0
alpha, P_bulk, g = -0.8, 0.75, 0.2
beta = -alpha / P_bulk**2
c_int, d, width = 0.6, 10.0, 6.0        # F/m^2, nm, nm
rng = np.random.default_rng(4)


def f(P):
    return alpha * P**2 / 2 + beta * P**4 / 4


def df(P):
    return alpha * P + beta * P**3


def line_matrices(n, length):
    """Linear elements: mass, stiffness and int N_i N_j' matrices."""
    h = length / n
    M, K, G = (np.zeros((n + 1, n + 1)) for _ in range(3))
    for e in range(n):
        s = slice(e, e + 2)
        M[s, s] += h / 6 * np.array([[2, 1], [1, 2]])
        K[s, s] += np.array([[1, -1], [-1, 1]]) / h
        G[s, s] += 0.5 * np.array([[-1, 1], [-1, 1]])
    return M, K, G


def film_matrices(nx, nz):
    """Bilinear elements, energies per unit electrode area."""
    Mx, Kx, _ = line_matrices(nx, width)
    Mz, Kz, Gz = line_matrices(nz, d)
    top = np.zeros_like(Mz)
    top[-1, -1] = 1
    free = np.tile(np.arange(nz + 1) > 0, nx + 1)
    weight = np.kron(Mx, Mz).sum(axis=1) / width
    R = g * (np.kron(Kx, Mz) + np.kron(Mx, Kz)) / width
    B = np.kron(Mx, Gz)[:, free] / width
    C = (eps_x * np.kron(Kx, Mz) + eps_z * np.kron(Mx, Kz)
         + c_int * np.kron(Mx, top))[np.ix_(free, free)] / width
    return weight, R, B, C, free


nx, nz = 15, 25
w, R, B, C, free = film_matrices(nx, nz)
w_phi = w[free]
nP, nphi = B.shape
C_inv_BT = np.linalg.solve(C, B.T)
Q = R + B @ C_inv_BT
Q = (Q + Q.T) / 2


def H_full(P, phi):
    return w @ f(P) + P @ R @ P / 2 + P @ B @ phi - phi @ C @ phi / 2


def F_reduced(P):
    return w @ f(P) + P @ Q @ P / 2


def grad_F(P):
    return w * df(P) + Q @ P


def block_A(P):
    return R + np.diag(w * (alpha + 3 * beta * P**2))


def block_S(P):
    return Q + np.diag(w * (alpha + 3 * beta * P**2))


def hessian(P):
    return np.block([[block_A(P), B], [B.T, -C]])


def negative_count(matrix):
    return int(np.sum(np.linalg.eigvalsh(matrix) < 0))


def lowest_curvature(matrix):
    scale = np.sqrt(w)
    return np.linalg.eigvalsh(matrix / np.outer(scale, scale))[0]


def newton(P, phi, steps=25):
    for _ in range(steps):
        residual = np.concatenate([w * df(P) + R @ P + B @ phi,
                                   B.T @ P - C @ phi])
        change = np.linalg.solve(hessian(P), -residual)
        P, phi = P + change[:nP], phi + change[nP:]
    return P, phi


# Legendre origin: minimize over D numerically, compare with the enthalpy
for P_try, E_try in [(0.5, 0.1), (-0.3, 0.2), (0.7, -0.15)]:
    numeric = minimize_scalar(
        lambda D: f(P_try) + (D - P_try)**2 / (2 * eps_z) - E_try * D).fun
    assert abs(numeric - (f(P_try) - eps_z * E_try**2 / 2
                          - P_try * E_try)) < 1e-8

# Electrostatics: cosine polarization, finite elements against closed solution
x_nodes = np.linspace(0, width, nx + 1)
k = np.pi / width
P_cos = np.repeat(np.cos(k * x_nodes), nz + 1)
dep_fem = P_cos @ B @ C_inv_BT @ P_cos / 2
q = k * np.sqrt(eps_x / eps_z)
dep_formula = 0.25 / (c_int + eps_z * q / np.tanh(q * d))
assert abs(dep_fem / dep_formula - 1) < 0.03

# Uniform film: closed formulas
C0 = c_int + eps_z / d
x_dep = 1 / (C0 * d)
P_eq = np.sqrt(-(alpha + x_dep) / beta)
V_eq = P_eq / C0
F_eq = -d * beta * P_eq**4 / 4


def H_two(P, V):
    return d * f(P) + P * V - C0 * V**2 / 2


# Order of minimum and maximum, by explicit search on a grid
P_grid = np.linspace(-1.2, 1.2, 1201)[:, None]
V_grid = np.linspace(-3, 3, 1201)[None, :]
H_grid = H_two(P_grid, V_grid)
min_max = H_grid.max(axis=1).min()
max_min = H_grid.min(axis=0).max()
assert abs(min_max - F_eq) < 1e-3
assert abs(max_min + d * beta * P_bulk**4 / 4) < 1e-3

# P descent with a Poisson solution at every step
P = 0.3 + 0.01 * rng.standard_normal(nP)
F_history = [F_reduced(P)]
for _ in range(1000):
    P = P - 0.05 * grad_F(P) / w
    F_history.append(F_reduced(P))
assert np.all(np.diff(F_history) < 1e-11)
assert np.max(np.abs(P - P_eq)) < 1e-7
P_single, phi_single = P, C_inv_BT @ P
V_fem = phi_single.reshape(nx + 1, nz)[:, -1].mean()
assert abs(V_fem - V_eq) < 1e-6 and abs(F_history[-1] - F_eq) < 1e-8
neg_single = negative_count(hessian(P_single))
assert neg_single == nphi and lowest_curvature(block_S(P_single)) > 0

# Newton on the indefinite system: finds stable and unstable states
P_newton, _ = newton(np.full(nP, 0.8), np.zeros(nphi))
assert np.max(np.abs(P_newton - P_eq)) < 1e-8
P_zero, _ = newton(np.full(nP, 0.05), np.zeros(nphi))
assert np.max(np.abs(P_zero)) < 1e-8
neg_zero = negative_count(hessian(P_zero))
neg_S_zero = negative_count(block_S(P_zero))
assert neg_S_zero > 0 and neg_zero == nphi + neg_S_zero


def joint_flow(phi_sign, steps, limit):
    """phi_sign=-1: descent in phi; phi_sign=+1: ascent in phi."""
    P = P_single.copy()
    phi = phi_single + 1e-3 * rng.standard_normal(nphi)
    history = [H_full(P, phi)]
    for step in range(1, steps + 1):
        gP = (w * df(P) + R @ P + B @ phi) / w
        gphi = (B.T @ P - C @ phi) / w_phi
        P, phi = P - 0.01 * gP, phi + phi_sign * 0.01 * gphi
        history.append(H_full(P, phi))
        if np.max(np.abs(phi - phi_single)) > limit:
            break
    return step, np.array(history), np.max(np.abs(phi - phi_single))


steps_bad, H_bad, dev_bad = joint_flow(-1, 1000, 5.0)
assert dev_bad > 5 and np.all(np.diff(H_bad) < 0) and H_bad[-1] < F_eq - 1
steps_good, H_good, dev_good = joint_flow(+1, 3000, 5.0)
assert dev_good < 1e-4

# Fastest amplification rate of potential errors on two meshes
rates = []
for mesh in [(8, 12), (16, 24)]:
    w_m, _, _, C_m, free_m = film_matrices(*mesh)
    rates.append(eigh(C_m, np.diag(w_m[free_m]), eigvals_only=True)[-1])
rate_ratio = rates[1] / rates[0]
assert 3.5 < rate_ratio < 4.2

# Domain state: minimum of the reduced energy with one wall in the cell
start = np.repeat(0.7 * np.tanh((x_nodes - 3.2) / 0.7), nz + 1)
found = minimize(F_reduced, start, jac=grad_F, hess=block_S,
                 method="trust-exact",
                 options={"initial_trust_radius": 0.1,
                          "max_trust_radius": 1.0,
                          "gtol": 1e-7, "maxiter": 500})
P_dom, phi_dom = newton(found.x, C_inv_BT @ found.x, steps=5)
assert np.max(np.abs(grad_F(P_dom))) < 1e-10
assert P_dom.min() < -0.3 and P_dom.max() > 0.3
neg_dom = negative_count(hessian(P_dom))
A_dom = lowest_curvature(block_A(P_dom))
S_dom = lowest_curvature(block_S(P_dom))
assert neg_dom == nphi and S_dom > 0 and A_dom < 0
# Cause of the negative curvature: rigid wall shift at frozen potential
dP = CubicSpline(x_nodes, P_dom.reshape(nx + 1, nz + 1), axis=0,
                 bc_type="clamped")(x_nodes, 1).ravel()
dphi = CubicSpline(x_nodes, phi_dom.reshape(nx + 1, nz), axis=0,
                   bc_type="clamped")(x_nodes, 1).ravel()
norm = dP @ (w * dP)
shift_direct = dP @ block_A(P_dom) @ dP / norm
shift_field = -(dP @ B @ dphi) / norm
assert shift_direct < 0 and abs(shift_direct / shift_field - 1) < 0.1

# False cure: positive sign on the field energy
wrong = minimize(lambda y: d * f(y[0]) + y[0] * y[1] + C0 * y[1]**2 / 2,
                 [0.5, -0.5], options={"gtol": 1e-8})
P_wrong = P_bulk * np.sqrt(1 + x_dep / abs(alpha))
assert abs(wrong.x[0] - P_wrong) < 1e-5 and P_wrong > P_bulk

# Thin uniform film at P=0: both diagonal curvatures negative, yet stable
d_thin = 1.5
C_thin = c_int + eps_z / d_thin
S_thin = alpha + 1 / (C_thin * d_thin)
eig_thin = np.linalg.eigvalsh([[d_thin * alpha, 1], [1, -C_thin]])
assert S_thin > 0 and eig_thin[0] < 0 < eig_thin[1]

# Sizes of neglected effects, with rough inputs
E_film = V_eq / d
E_coercive = 2 * abs(alpha) * P_bulk / (3 * np.sqrt(3))
breakdown, barrier, gap = 2.0, 1.0, 3.4        # MV/cm, eV, eV
tunnel_exp = (4 * np.sqrt(2 * const.m_e) * (barrier * const.e)**1.5
              / (3 * const.hbar * const.e * E_film * 1e9))
T_curie, T_room, T_hot = 750.0, 300.0, 400.0
alpha_hot = alpha * (T_curie - T_hot) / (T_curie - T_room)
P_hot = np.sqrt(-(alpha_hot + x_dep) / beta)
Q_strain, modulus = 0.09, 1e11                 # m^4/C^2, Pa
elastic = modulus * (Q_strain * (P_bulk**2 - P_eq**2))**2 / 2
well = beta * P_bulk**4 / 4 * 1e9

print(f"alpha = {alpha*1e9:.3e} V m/C; beta = {beta*1e9:.4e} V m^5/C^3")
print(f"gradient coefficient g = {g*1e-9:.2e} V m^3/C")
print(f"relative permittivity: z {eps_z/eps0:.0f}, x {eps_x/eps0:.0f}")
print(f"film thickness = {d:.1f} nm; cell width = {width:.1f} nm")
print(f"interface capacitance = {c_int*100:.1f} uF/cm2")
print(f"total capacitance C0 = {C0:.5f} F/m2")
print(f"x = 1/(C0 d) = {x_dep*1e9:.4e} V m/C")
print(f"bulk polarization = {P_bulk*100:.2f} uC/cm2")
print(f"film polarization P* = {P_eq*100:.2f} uC/cm2 = {P_eq:.4f} C/m2")
print(f"interface voltage V* = {V_eq:.4f} V")
print(f"depolarizing field magnitude = {E_film*10:.3f} MV/cm")
print(f"equilibrium enthalpy = {F_eq:.4f} J/m2")
for factor in (0, 1, 2, 5):
    print(f"H(P*, {factor} V*) = {H_two(P_eq, factor*V_eq):.4f} J/m2")
print(f"min over P of max over V = {min_max:.4f} J/m2")
print(f"max over V of min over P = {max_min:.4f} J/m2")
print(f"cosine depolarization energy, elements: {dep_fem:.5f} J/m2")
print(f"cosine depolarization energy, formula: {dep_formula:.5f} J/m2")
print(f"mesh: {nx} x {nz} elements; unknowns: P {nP}, phi {nphi}")
print(f"negative eigenvalues, single domain: {neg_single}")
print(f"negative eigenvalues, P=0 state: {neg_zero}")
print(f"negative eigenvalues of S, P=0 state: {neg_S_zero}")
print(f"negative eigenvalues, domain state: {neg_dom}")
print(f"elimination descent: F {F_history[0]:.4f} to {F_history[-1]:.4f} J/m2")
print(f"joint descent: {steps_bad} steps to {dev_bad:.2f} V potential error")
print(f"joint descent: H {H_bad[0]:.4f} to {H_bad[-1]:.2f} J/m2")
print(f"descent-ascent: error {dev_good:.2e} V after {steps_good} steps")
print(f"fastest error rate, mesh halved: ratio {rate_ratio:.3f}")
print(f"domain state P range: {P_dom.min()*100:.2f} to "
      f"{P_dom.max()*100:.2f} uC/cm2")
print(f"domain state energy = {F_reduced(P_dom):.4f} J/m2")
print(f"domain lowest curvature, frozen phi: {A_dom*1e9:.3e} V m/C")
print(f"domain lowest curvature, phi eliminated: {S_dom*1e9:.3e} V m/C")
print(f"wall-shift curvature, direct: {shift_direct*1e9:.3e} V m/C")
print(f"wall-shift curvature, from field: {shift_field*1e9:.3e} V m/C")
print(f"wrong-sign functional: P = {wrong.x[0]*100:.2f} uC/cm2")
print(f"thin film: d = {d_thin:.1f} nm, C0 = {C_thin:.4f} F/m2")
print(f"thin film at P=0: alpha + x = {S_thin*1e9:.3e} V m/C")
print(f"intrinsic coercive field = {E_coercive*10:.2f} MV/cm")
print(f"rough breakdown field = {breakdown:.1f} MV/cm; "
      f"film/breakdown = {E_film*10/breakdown:.2f}")
print(f"tunnelling exponent, {barrier:.1f} eV barrier: {tunnel_exp:.1f}")
print(f"e V*/band gap, rough gap {gap:.1f} eV: {V_eq/gap:.2f}")
print(f"rough Curie-Weiss temperature = {T_curie:.0f} K")
print(f"P* at {T_hot:.0f} K instead of {T_room:.0f} K: "
      f"{P_hot*100:.2f} uC/cm2")
print(f"rough strain inputs: Q {Q_strain:.2f} m4/C2, "
      f"modulus {modulus/1e9:.0f} GPa")
print(f"elastic energy/well depth, polar-axis strain fixed = {elastic/well:.3f}")
print("success")
```

Printed output:

```
alpha = -8.000e+08 V m/C; beta = 1.4222e+09 V m^5/C^3
gradient coefficient g = 2.00e-10 V m^3/C
relative permittivity: z 10, x 100
film thickness = 10.0 nm; cell width = 6.0 nm
interface capacitance = 60.0 uF/cm2
total capacitance C0 = 0.60885 F/m2
x = 1/(C0 d) = 1.6424e+08 V m/C
bulk polarization = 75.00 uC/cm2
film polarization P* = 66.86 uC/cm2 = 0.6686 C/m2
interface voltage V* = 1.0981 V
depolarizing field magnitude = 1.098 MV/cm
equilibrium enthalpy = -0.7105 J/m2
H(P*, 0 V*) = -1.0776 J/m2
H(P*, 1 V*) = -0.7105 J/m2
H(P*, 2 V*) = -1.0776 J/m2
H(P*, 5 V*) = -6.5840 J/m2
min over P of max over V = -0.7105 J/m2
max over V of min over P = -1.1250 J/m2
cosine depolarization energy, elements: 0.33111 J/m2
cosine depolarization energy, formula: 0.33485 J/m2
mesh: 15 x 25 elements; unknowns: P 416, phi 400
negative eigenvalues, single domain: 400
negative eigenvalues, P=0 state: 407
negative eigenvalues of S, P=0 state: 7
negative eigenvalues, domain state: 400
elimination descent: F -0.2560 to -0.7105 J/m2
joint descent: 47 steps to 6.04 V potential error
joint descent: H -0.7105 to -575.61 J/m2
descent-ascent: error 3.23e-06 V after 3000 steps
fastest error rate, mesh halved: ratio 3.974
domain state P range: -74.60 to 74.60 uC/cm2
domain state energy = -0.5841 J/m2
domain lowest curvature, frozen phi: -3.056e+08 V m/C
domain lowest curvature, phi eliminated: 1.290e+07 V m/C
wall-shift curvature, direct: -5.576e+07 V m/C
wall-shift curvature, from field: -5.822e+07 V m/C
wrong-sign functional: P = 82.34 uC/cm2
thin film: d = 1.5 nm, C0 = 0.6590 F/m2
thin film at P=0: alpha + x = 2.116e+08 V m/C
intrinsic coercive field = 2.31 MV/cm
rough breakdown field = 2.0 MV/cm; film/breakdown = 0.55
tunnelling exponent, 1.0 eV barrier: 62.2
e V*/band gap, rough gap 3.4 eV: 0.32
rough Curie-Weiss temperature = 750 K
P* at 400 K instead of 300 K: 56.75 uC/cm2
rough strain inputs: Q 0.09 m4/C2, modulus 100 GPa
elastic energy/well depth, polar-axis strain fixed = 0.048
success
```
